# Absorbed Power at the Onset of Thermal Bistability in a Silicon Cavity: a program that tests the result

```python
"""Onset of thermal bistability in an optical cavity.

Result under test: with linear absorption and a purely thermal shift, several
steady states exist at one laser wavelength if and only if the on-resonance
absorbed power exceeds
    P_c = 4/(3 sqrt 3) * wavelength / (Q * R * k).
Q: loaded quality factor; R: thermal resistance (K/W); k: red tuning (nm/K).
Reduced variables, in half-linewidths: x = laser offset from cold resonance,
y = thermal shift, u = x - y, Y = thermal shift at on-resonance absorption.
"""
import numpy as np
from scipy.constants import c, hbar, pi
from scipy.integrate import quad
from scipy.optimize import brentq

wavelength = 1550.0       # nm
Q = 1.0e5
R = 5.0e4                 # K/W
k = 0.075                 # nm/K
omega = 2 * pi * c / (wavelength * 1e-9)
width = wavelength / Q    # full linewidth, nm

# Derived formulas
Y_c = 8 / (3 * np.sqrt(3))
P_one_width = width / (R * k)
P_c = Y_c / 2 * P_one_width
P_at_critical = 0.75 * P_c
offset_c = np.sqrt(3) / 2 * width


# Test: linewidth from the Fourier integral of a decaying field
def ringdown_response(laser_nm):
    detuning = 2 * pi * c / (laser_nm * 1e-9) - omega
    d = detuning * 2 * Q / omega      # time in units of 2Q/omega
    re = quad(lambda t: np.exp(-t) * np.cos(d * t), 0, 40)[0]
    im = quad(lambda t: np.exp(-t) * np.sin(d * t), 0, 40)[0]
    return re**2 + im**2


half_levels = [ringdown_response(wavelength + s * width / 2)
               / ringdown_response(wavelength) for s in (-1, 1)]
assert np.allclose(half_levels, 0.5, atol=1e-4)

# Test: threshold from the number of real roots of the heat-balance cubic
# T * (1 + 4 (offset - k T)^2 / width^2) = R * P_peak
offsets = np.linspace(0.4, 1.4, 200001) * width


def discriminant(P_peak):
    a = 4 * k**2 / width**2
    b = -8 * k * offsets / width**2
    g = 1 + 4 * offsets**2 / width**2
    d = -R * P_peak
    return (18 * a * b * g * d - 4 * b**3 * d + b**2 * g**2
            - 4 * a * g**3 - 27 * a**2 * d**2)


low, high = 0.2 * P_one_width, 1.2 * P_one_width
assert not np.any(discriminant(low) > 0) and np.any(discriminant(high) > 0)
for _ in range(30):
    mid = (low + high) / 2
    if np.any(discriminant(mid) > 0):
        high = mid
    else:
        low = mid
P_counted = high
# The finite offset grid misses windows narrower than its step: error < 1e-3
assert abs(P_counted / P_c - 1) < 1e-3
offset_counted = offsets[np.argmax(discriminant(P_counted))]
T_counted = 2 * offset_counted / (3 * k)   # merged root = sum of roots / 3
assert abs(offset_counted / offset_c - 1) < 2e-3
assert abs(T_counted / R / P_at_critical - 1) < 2e-3


# Test: hysteresis by relaxing the temperature during slow sweeps
sweep = np.linspace(0, 2.5, 251) * width


def relaxed_temperatures(P_peak, laser_offsets):
    T, result = 0.0, []
    for offset in laser_offsets:
        for _ in range(1000):         # steps of 0.2 thermal time constants
            P_abs = P_peak / (1 + (2 * (offset - k * T) / width)**2)
            T += 0.2 * (R * P_abs - T)
        result.append(T)
    return np.array(result)


gaps = {}
for factor in (0.9, 2.0):
    up = relaxed_temperatures(factor * P_c, sweep)
    down = relaxed_temperatures(factor * P_c, sweep[::-1])[::-1]
    gaps[factor] = np.max(np.abs(up - down))
assert gaps[0.9] < 1e-5 and gaps[2.0] > 0.1
i_up = np.argmax(np.abs(np.diff(up)))
i_down = np.argmax(np.abs(np.diff(down)))
jump_up = (sweep[i_up] + sweep[i_up + 1]) / 2
jump_down = (sweep[i_down] + sweep[i_down + 1]) / 2
Y2 = 2 * Y_c


def slope(u):
    return 1 - 2 * u * Y2 / (1 + u**2)**2


u_hot = brentq(slope, 0, 1 / np.sqrt(3))
u_cold = brentq(slope, 1 / np.sqrt(3), 10)
fold_up, fold_down = [width / 2 * (u + Y2 / (1 + u**2))
                      for u in (u_hot, u_cold)]
assert abs(jump_up - fold_up) < 0.025 * width
assert abs(jump_down - fold_down) < 0.025 * width

# Heat proportional to (stored energy)^m: formula against sampled x(u)
u_grid = np.linspace(-5, 5, 100001)
line = 1 / (1 + u_grid**2)


def first_fold(shift_of_scale, low, high):
    """Smallest scale at which x(u) stops being monotonic."""
    def folded(s):
        return np.any(np.diff(u_grid + shift_of_scale(s)) < 0)
    assert not folded(low) and folded(high)
    for _ in range(40):
        mid = (low + high) / 2
        if folded(mid):
            high = mid
        else:
            low = mid
    return high


P_m = {}
for m in (1, 2, 3):
    u2 = 1 / (2 * m + 1)
    Y_m = (1 + u2)**(m + 1) / (2 * m * np.sqrt(u2))
    Y_sampled = first_fold(lambda s: s * line**m, 0.1, 3.0)
    assert abs(Y_sampled / Y_m - 1) < 1e-5
    P_m[m] = Y_m / 2 * P_one_width

# Neglected effects, with rough silicon values
n = 3.48                  # refractive index
dn_dT = 1.8e-4            # 1/K
beta = 8e-12              # two-photon absorption, m/W
kerr = 5e-18              # Kerr index, m^2/W
volume = 0.3e-18          # effective volume for light and carriers, m^3
lifetime = 0.5e-9         # carrier lifetime, s
carrier_index = 5e-27     # index drop per carrier-pair density, m^3
carrier_cross = 1.5e-21   # absorption per carrier-pair density, m^2


def neglected(Q_abs):
    U = P_c * Q_abs / omega
    intensity = c / n * U / volume
    P_tpa = beta * intensity**2 * volume
    density = P_tpa * lifetime / (2 * hbar * omega * volume)
    P_fca = carrier_cross * density * c / n * U
    blue = wavelength / n * carrier_index * density
    red = wavelength / n * kerr * intensity
    extra_loss = (P_tpa + P_fca) / (omega * U / Q)
    return U, P_tpa, density, P_fca, blue, red, extra_loss


effects = {q: neglected(q) for q in (2e5, 5e5, 1e6)}
_, P_tpa, _, P_fca, blue, red, extra_loss = effects[2e5]


def full_shift(s):
    e = s * line              # stored energy relative to the reference
    heat = P_c * e + P_tpa * e**2 + P_fca * e**3
    return 2 / width * (k * R * heat - blue * e**2 + red * e)


scale = first_fold(full_shift, 0.5, 1.5)
P_full = scale * P_c + scale**2 * P_tpa + scale**3 * P_fca
assert extra_loss < 0.05              # broadening, left out, would add 2%
assert abs(P_full / P_c - 1) < 0.10   # estimate good to 10% for these inputs
U6, tpa6, _, fca6, blue6, _, _ = effects[1e6]
assert tpa6 + fca6 > P_c and blue6 > k * R * P_c   # and fails here

print(f"wavelength {wavelength:.0f} nm, Q {Q:.0f}")
print(f"thermal resistance {R:.0f} K/W, tuning {k:.3f} nm/K")
print(f"full linewidth {width*1e3:.2f} pm")
print(f"reduced threshold Y_c {Y_c:.4f}, half of it {Y_c/2:.4f}")
print(f"power for one-linewidth shift {P_one_width*1e6:.3f} uW")
print(f"threshold, on-resonance absorbed power {P_c*1e6:.3f} uW")
print(f"same from root counting {P_counted*1e6:.3f} uW")
print(f"power absorbed at critical point {P_at_critical*1e6:.3f} uW")
print(f"temperature rise on resonance {R*P_c:.4f} K")
print(f"temperature rise at critical point {R*P_at_critical:.4f} K")
print(f"thermal shift on resonance {k*R*P_c*1e3:.2f} pm")
print(f"thermal shift at critical point {k*R*P_at_critical*1e3:.2f} pm")
print(f"laser offset at critical point {offset_c*1e3:.2f} pm")
print("Slow sweeps:")
print(f"max up-down difference at 0.9 P_c {gaps[0.9]:.1e} K")
print(f"max up-down difference at 2.0 P_c {gaps[2.0]:.3f} K")
print(f"2 P_c, up sweep: jump {jump_up*1e3:.2f}, fold {fold_up*1e3:.2f} pm")
print(f"2 P_c, down sweep: jump {jump_down*1e3:.2f}, "
      f"fold {fold_down*1e3:.2f} pm")
print("Threshold if heat goes as (stored energy)^m:")
for m in P_m:
    print(f"  m = {m}: {P_m[m]*1e6:.3f} uW")
print("Rough silicon inputs:")
print(f"  index {n:.2f}, dn/dT {dn_dT:.1e} 1/K")
print(f"  tuning at full confinement {wavelength/n*dn_dT:.3f} nm/K")
print(f"  two-photon coefficient {beta*1e11:.2f} cm/GW")
print(f"  Kerr index {kerr:.1e} m^2/W")
print(f"  volume {volume*1e18:.2f} um^3, lifetime {lifetime*1e9:.1f} ns")
print(f"  carrier index drop {carrier_index*1e6:.1e} cm^3 per pair density")
print(f"  carrier absorption {carrier_cross*1e4:.1e} cm^2 per pair density")
print("Neglected effects on resonance at P_c:")
for q, (U, tpa, dens, fca, b, r, loss) in effects.items():
    print(f" Q_abs {q:.0f}: stored energy {U*1e15:.3f} fJ")
    print(f"  two-photon {tpa*1e6:.3f} uW, carrier abs. {fca*1e6:.3f} uW")
    print(f"  pair density {dens*1e-6:.2e} cm^-3")
    print(f"  carrier blue shift {b*1e3:.2f} pm, Kerr red {r*1e3:.2f} pm")
    print(f"  nonlinear loss / linear total loss {loss*100:.1f} %")
print(f"fixed-width threshold, all four, Q_abs 200000: {P_full*1e6:.3f} uW")
print(f"change from simple estimate {(P_full/P_c-1)*100:.1f} %")
print("OK")
```

Output:

```
wavelength 1550 nm, Q 100000
thermal resistance 50000 K/W, tuning 0.075 nm/K
full linewidth 15.50 pm
reduced threshold Y_c 1.5396, half of it 0.7698
power for one-linewidth shift 4.133 uW
threshold, on-resonance absorbed power 3.182 uW
same from root counting 3.182 uW
power absorbed at critical point 2.386 uW
temperature rise on resonance 0.1591 K
temperature rise at critical point 0.1193 K
thermal shift on resonance 11.93 pm
thermal shift at critical point 8.95 pm
laser offset at critical point 13.42 pm
Slow sweeps:
max up-down difference at 0.9 P_c 3.1e-11 K
max up-down difference at 2.0 P_c 0.281 K
2 P_c, up sweep: jump 24.57, fold 24.51 pm
2 P_c, down sweep: jump 18.83, fold 18.91 pm
Threshold if heat goes as (stored energy)^m:
  m = 1: 3.182 uW
  m = 2: 1.996 uW
  m = 3: 1.555 uW
Rough silicon inputs:
  index 3.48, dn/dT 1.8e-04 1/K
  tuning at full confinement 0.080 nm/K
  two-photon coefficient 0.80 cm/GW
  Kerr index 5.0e-18 m^2/W
  volume 0.30 um^3, lifetime 0.5 ns
  carrier index drop 5.0e-21 cm^3 per pair density
  carrier absorption 1.5e-17 cm^2 per pair density
Neglected effects on resonance at P_c:
 Q_abs 200000: stored energy 0.524 fJ
  two-photon 0.054 uW, carrier abs. 0.024 uW
  pair density 3.53e+14 cm^-3
  carrier blue shift 0.79 pm, Kerr red 0.33 pm
  nonlinear loss / linear total loss 1.2 %
 Q_abs 500000: stored energy 1.309 fJ
  two-photon 0.339 uW, carrier abs. 0.373 uW
  pair density 2.21e+15 cm^-3
  carrier blue shift 4.91 pm, Kerr red 0.84 pm
  nonlinear loss / linear total loss 4.5 %
 Q_abs 1000000: stored energy 2.618 fJ
  two-photon 1.357 uW, carrier abs. 2.985 uW
  pair density 8.82e+15 cm^-3
  carrier blue shift 19.65 pm, Kerr red 1.67 pm
  nonlinear loss / linear total loss 13.6 %
fixed-width threshold, all four, Q_abs 200000: 3.378 uW
change from simple estimate 6.2 %
OK
```
